# Congruent evaporation and the growth window of a GaAs model near 900 K

## Problem

A GaAs wafer is heated in vacuum, first with all source shutters closed and then under beams of Ga atoms and As$_2$ molecules. Determine when the surface evaporates without leaving liquid Ga behind, and which As$_2$ fluxes and wafer temperatures permit growth free of both Ga droplets and condensed arsenic.

The wafer is treated as a model compound with the formula GaAs. Its vapour pressures, enthalpies and source geometry are assumed parameters, so the numerical results belong to the model.

**Premises**

1. The vapour species are Ga and As$_2$. The subscript 2 denotes As$_2$, and its fluxes count molecules.
2. The surface is in local equilibrium. The outgoing fluxes are those of a vapour with partial pressures $p_{\rm Ga}$ and $p_2$ at the wafer temperature $T$. The evaporation and sticking coefficients are 1, and evaporated species do not return.
3. Solid GaAs has unit activity. On its metal-rich side it coexists with liquid Ga, treated as pure, at the Ga pressure $p_L(T)$. On its arsenic-rich side it coexists with condensed elemental arsenic at the As$_2$ pressure $p_S(T)$.
4. The reaction enthalpies are constant. With

$$\theta=\frac{1}{k_B}\left(\frac1T-\frac1{T_0}\right),$$

the pressures and the equilibrium constant $K$ of GaAs(s) ⇌ Ga(g) + ½ As$_2$(g) follow

$$p_L=p_{L0}\,e^{-E_L\theta},\qquad K=K_0\,e^{-E_K\theta},\qquad p_S=p_{S0}\,e^{-E_S\theta}.$$

**Data**

| Quantity | Value | Status |
|---|---|---|
| Reference and main growth temperature $T_0$ | 900 K | given |
| Temperature of the hot run $T_h$ | 980 K | given |
| Mass of Ga, $m_{\rm Ga}$ | 69.72 amu | given |
| Mass of As$_2$, $m_2$ | 149.84 amu | given |
| Incident Ga flux $F_{\rm Ga}$ | 6 × 10¹⁴ cm$^{-2}$ s$^{-1}$ | given |
| Incident As$_2$ flux $F_2$ | 6 × 10¹⁴ cm$^{-2}$ s$^{-1}$ | given |
| Ga pressure over liquid Ga at $T_0$, $p_{L0}$ | 2 × 10⁻⁶ Pa | assumed |
| As$_2$ pressure over GaAs with liquid Ga at $T_0$, $p_{20}$ | 10⁻⁶ Pa | assumed |
| Enthalpy $E_L$ per Ga atom | 2.8 eV | assumed |
| Enthalpy $E_K$ per GaAs formula unit | 4.7 eV | assumed |
| As$_2$ pressure over elemental arsenic at $T_0$, $p_{S0}$ | 500 Pa | assumed |
| Enthalpy $E_S$ per As$_2$ molecule | 2.0 eV | assumed |
| Source factor $g$: flux at wafer / equilibrium flux in cell | 0.003 | assumed |

**Find**

- (a) the pressures and the Ga loss rate in free evaporation at $T_0$;
- (b) the highest temperature $T_c$ of congruent free evaporation;
- (c) the rate at which liquid Ga accumulates at $T_h$ with no incident flux, and the As$_2$ flux that prevents it;
- (d) the As$_2$ flux window for growth at $T_0$, and a temperature window for the given fluxes;
- (e) the temperatures of the two source cells;
- (f) the fraction of Ga lost during growth at $T_h$, and the As$_2$ flux that halves the loss.

## Solution

### The working equations

**Mass action.** With unit activity of the solid,

$$p_{\rm Ga}\,p_2^{1/2}=K(T). \tag{1}$$

At $T_0$, on the metal-rich boundary, $K_0=p_{L0}\,p_{20}^{1/2}$ = 2.00 × 10⁻⁹ Pa$^{3/2}$.

**Pressure to flux.** In equilibrium, a surface emits as many particles as strike it. An ideal gas of number density $p/k_BT$ with Maxwell-distributed velocities delivers

$$J=\frac{p}{k_BT}\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv=\frac{p}{\sqrt{2\pi m k_BT}}. \tag{2}$$

By premise 2 this is also the outgoing flux in vacuum.

**Atom balance.** Let $R$ be the number of GaAs units added per area and time, negative when the solid shrinks. On a surface that accumulates neither element,

$$F_{\rm Ga}=J_{\rm Ga}+R,\qquad 2F_2=2J_2+R.$$

Eliminating $R$ gives

$$F_2=J_2+\tfrac12\left(F_{\rm Ga}-J_{\rm Ga}\right). \tag{3}$$

Free evaporation is the case $F_{\rm Ga}=F_2=0$.

### (a) Free evaporation at 900 K

With no incident flux, (3) becomes $J_{\rm Ga}=2J_2$: two Ga atoms leave for each As$_2$ molecule. Inserting (2), the common factor $\sqrt{2\pi k_BT}$ cancels:

$$\frac{p_{\rm Ga}}{\sqrt{m_{\rm Ga}}}=\frac{2p_2}{\sqrt{m_2}}
\quad\Longrightarrow\quad p_{\rm Ga}=b\,p_2,\qquad b=2\sqrt{\frac{m_{\rm Ga}}{m_2}}. \tag{4}$$

The masses give $b$ = 1.36. Substituting (4) into (1) gives $b\,p_2^{3/2}=K$, so

$$p_2=\left(\frac{K}{b}\right)^{2/3},\qquad p_{\rm Ga}=b^{1/3}K^{2/3}. \tag{5}$$

At 900 K:

- $p_2$ = 1.29 × 10⁻⁶ Pa
- $p_{\rm Ga}$ = 1.76 × 10⁻⁶ Pa

The Ga pressure lies below $p_{L0}$ = 2 × 10⁻⁶ Pa, so no liquid Ga forms and the evaporation is congruent. Equation (2) gives the loss rate $J_{\rm Ga}$ = 1.85 × 10¹² cm$^{-2}$ s$^{-1}$. The As$_2$ flux is half of this.

The surface adjusts to this state by itself. If it loses arsenic too fast, it becomes richer in Ga. Then $p_{\rm Ga}$ rises and, by (1), $p_2$ falls until the two losses match.

### (b) The congruent evaporation temperature

The adjustment ends when $p_{\rm Ga}$ reaches $p_L$, because liquid Ga then appears. The As$_2$ pressure on this metal-rich boundary follows from (1):

$$p_2^L=\left(\frac{K}{p_L}\right)^2=p_{20}\,e^{-2(E_K-E_L)\theta}. \tag{6}$$

Congruent evaporation requires the pressure in (5) not to exceed $p_L$. Cubing the inequality $b^{1/3}K^{2/3}\le p_L$ and dividing by $K^2$ gives

$$b\le\frac{p_L^3}{K^2}=\frac{p_L}{p_2^L}=\frac{p_{L0}}{p_{20}}\,e^{(2E_K-3E_L)\theta}. \tag{7}$$

Here $2E_K-3E_L$ = 1.00 eV is positive, so the right side falls as $T$ rises. The condition therefore holds up to the temperature at which both sides are equal. Taking logarithms,

$$\frac1{T_c}=\frac1{T_0}-\frac{k_B}{2E_K-3E_L}\ln\frac{p_{L0}}{b\,p_{20}}. \tag{8}$$

With units:

1/$T_c$ = 1/(900 K) − (8.617 × 10⁻⁵ eV/K)/(1.00 eV) × ln(1.466) = 0.001078 K$^{-1}$

**$T_c$ = 927.5 K.**

The following table applies (2) and (6) on the metal-rich boundary. The superscript $L$ marks values there.

| $T$ (K) | $p_L$ (Pa) | $p_2^L$ (Pa) | $J_{\rm Ga}^L$ (cm$^{-2}$ s$^{-1}$) | $2J_2^L$ (cm$^{-2}$ s$^{-1}$) |
|---|---|---|---|---|
| 900 | 2 × 10⁻⁶ | 10⁻⁶ | 2.10 × 10¹² | 1.43 × 10¹² |
| 927.5 | 5.84 × 10⁻⁶ | 4.28 × 10⁻⁶ | 6.05 × 10¹² | 6.05 × 10¹² |
| 980 | 3.81 × 10⁻⁵ | 5.46 × 10⁻⁵ | 3.84 × 10¹³ | 7.51 × 10¹³ |

The last two columns cross at $T_c$. Above it, arsenic atoms leave faster than Ga atoms even when the Ga pressure has reached its upper limit.

### (c) A hot wafer with closed shutters

At 980 K, liquid Ga is present and the pressures are pinned at $p_L$ and $p_2^L$. The solid decomposes at the rate $2J_2^L$ and releases Ga at the same rate. Of this Ga, $J_{\rm Ga}^L$ evaporates. The remainder accumulates:

$$A=2J_2^L-J_{\rm Ga}^L. \tag{9}$$

**$A$ = 3.67 × 10¹³ cm$^{-2}$ s$^{-1}$.**

To find the protective flux, set $F_{\rm Ga}=0$ in (3), which gives $F_2=J_2-J_{\rm Ga}/2$. By (1), $J_{\rm Ga}$ falls as $J_2$ rises, so the required $F_2$ increases with $J_2$. A surface free of liquid Ga needs $J_2\ge J_2^L$, hence

$$F_2\ge J_2^L-\tfrac12J_{\rm Ga}^L=\tfrac12A.$$

**The minimum protective As$_2$ flux is 1.83 × 10¹³ cm$^{-2}$ s$^{-1}$.**

### (d) The growth window

**Flux limits at fixed temperature.** With the Ga shutter open, the same monotonic relation holds at fixed $F_{\rm Ga}$: a larger $F_2$ corresponds to a larger $J_2$. The two boundaries of the solid therefore set the limits

$$F_{2,\min}=J_2^L+\tfrac12\left(F_{\rm Ga}-J_{\rm Ga}^L\right),\qquad
F_{2,\max}=J_S+\tfrac12\left(F_{\rm Ga}-J_{\rm Ga}^S\right). \tag{10}$$

Here $J_S=p_S/\sqrt{2\pi m_2k_BT}$ is the As$_2$ flux from elemental arsenic, and $J_{\rm Ga}^S$ is the Ga flux that satisfies (1) at $p_2=p_S$. Below the first limit, Ga droplets form. Above the second, arsenic condenses.

At 900 K:

- $F_{2,\min}$ = 2.997 × 10¹⁴ cm$^{-2}$ s$^{-1}$
- $F_{2,\max}$ = 3.59 × 10²⁰ cm$^{-2}$ s$^{-1}$

The given As$_2$ flux of 6 × 10¹⁴ cm$^{-2}$ s$^{-1}$ lies inside the window.

**Upper temperature limit at fixed fluxes.** Droplets begin when $F_{2,\min}(T)$ reaches the given $F_2$:

$$J_2^L(T)-\tfrac12J_{\rm Ga}^L(T)=F_2-\tfrac12F_{\rm Ga}. \tag{11}$$

The left side can be written as

$$\tfrac12J_{\rm Ga}^L\left(\frac{2J_2^L}{J_{\rm Ga}^L}-1\right).$$

It is negative below $T_c$. Above $T_c$ both factors are positive and increase with $T$, so (11) has one solution for a positive right side. Numerically,

**$T_{\rm up}$ = 1036 K.**

As a check, at this temperature $J_2^L$ = 4.11 × 10¹⁴ and $J_{\rm Ga}^L$ = 2.23 × 10¹⁴ cm$^{-2}$ s$^{-1}$. The left side of (11) is then 3.00 × 10¹⁴ cm$^{-2}$ s$^{-1}$, equal to $F_2-F_{\rm Ga}/2$. Since $J_{\rm Ga}^L<F_{\rm Ga}$ here, the growth rate $R$ is positive up to this limit.

**A safe lower temperature.** During growth $R>0$, so the outgoing flux $J_2=F_2-R/2$ is smaller than $F_2$. Arsenic therefore cannot condense if

$$J_S(T)\ge F_2. \tag{12}$$

The flux $J_S$ varies as $T^{-1/2}e^{-E_S/k_BT}$ and increases with $T$ as long as $E_S>k_BT/2$, which is satisfied at all temperatures used here. Equality in (12) gives

**$T_{\rm low}$ = 591 K.**

For the given fluxes, the model grows without droplets or condensed arsenic from $T_{\rm low}$ to $T_{\rm up}$. Condition (12) is sufficient, so $T_{\rm low}$ is a safe limit and not the onset of condensation.

### (e) The three-temperature rule

Let the arsenic cell contain elemental arsenic at temperature $T_{\rm As}$, and let the Ga cell contain liquid Ga at $T_{\rm Ga}$. With the source factor $g$,

$$F_2=g\,J_S(T_{\rm As}),\qquad F_{\rm Ga}=g\,J_{\rm Ga}^L(T_{\rm Ga}). \tag{13}$$

Two consequences follow from $g<1$:

- **Arsenic cell:** $F_2<J_S(T_{\rm As})$. A growing wafer at or above $T_{\rm As}$ therefore satisfies (12), and arsenic does not condense.
- **Gallium cell:** $F_{\rm Ga}<J_{\rm Ga}^L(T_{\rm Ga})$. If the incident Ga flux exceeds the evaporation flux $J_{\rm Ga}^L(T)$ of liquid Ga at the wafer temperature, then $T_{\rm Ga}>T$.

The second condition applies at 900 K, where $J_{\rm Ga}^L$ = 2.10 × 10¹² cm$^{-2}$ s$^{-1}$ is below $F_{\rm Ga}$. Solving (13) numerically gives

**$T_{\rm As}$ = 695 K and $T_{\rm Ga}$ = 1329 K.**

The wafer temperature lies between them:

$$T_{\rm As}<T<T_{\rm Ga}.$$

This ordering is the three-temperature rule. It does not replace the lower flux limit in (10), which must also be met.

### (f) Gallium loss during the hot run

At fixed temperature, (1) and (2) make $J_{\rm Ga}J_2^{1/2}$ constant. Its value on the metal-rich boundary fixes the constant:

$$J_{\rm Ga}=J_{\rm Ga}^L\left(\frac{J_2^L}{J_2}\right)^{1/2}. \tag{14}$$

The Ga loss therefore scales as the inverse square root of the **outgoing** As$_2$ flux. The balance (3) supplies that flux:

$$J_2=F_2-\tfrac12F_{\rm Ga}+\tfrac12J_{\rm Ga}. \tag{15}$$

Solve (14) and (15) by iteration at 980 K, starting with no Ga loss in (15).

| Pass | $J_2$ from (15) (cm$^{-2}$ s$^{-1}$) | $J_{\rm Ga}$ from (14) (cm$^{-2}$ s$^{-1}$) |
|---|---|---|
| 1 | 3.000 × 10¹⁴ | 1.358 × 10¹³ |
| 2 | 3.068 × 10¹⁴ | 1.343 × 10¹³ |

A third pass changes the loss by less than one part in a thousand.

**The lost fraction is $J_{\rm Ga}/F_{\rm Ga}$ = 2.24 percent.** The growth rate is $R=F_{\rm Ga}-J_{\rm Ga}$ = 5.87 × 10¹⁴ GaAs units cm$^{-2}$ s$^{-1}$.

Halving the loss requires four times the outgoing As$_2$ flux. Inserting $4J_2$ and $J_{\rm Ga}/2$ into (3) gives the new incident flux:

$$F_2'=4J_2+\tfrac12\left(F_{\rm Ga}-\tfrac12J_{\rm Ga}\right). \tag{16}$$

**$F_2'$ = 1.52 × 10¹⁵ cm$^{-2}$ s$^{-1}$, which is 2.54 times the original incident flux.**

The factor is smaller than four because part of the incident arsenic is incorporated into the crystal. Raising $F_2$ adds to the outgoing flux, while the incorporated part is bounded by the Ga supply.